# The Transverse Seebeck Coefficient of a Tilted CrSi2 Crystal: a program that tests the result

```python
"""Transverse Seebeck coefficient of a tilted uniaxial crystal (CrSi2 model).

Result under test: S_xz = (S_c - S_a) sin(theta) cos(theta), which is
30 uV/K for S_c - S_a = 60 uV/K and theta = 45 degrees.
S_a, S_c: Seebeck coefficients across and along the crystal c axis.
theta: tilt of c from the plate normal z towards the plate length x.
Convention: E = S grad(T) at zero current, E = -grad(phi).
kappa: thermal conductivity; sigma: electrical conductivity; rho = 1/sigma.
Finite elements solve div(kappa grad T) = 0 and div J = 0 with
J = sigma (-grad(phi) - S grad(T)), in the x-z plane per unit width.
All quantities are in SI units inside the program.
"""
import numpy as np
from scipy.optimize import minimize_scalar
from scipy.sparse import coo_matrix, diags
from scipy.sparse.linalg import spsolve

# Round model parameters
S_a, S_c = 80e-6, 140e-6
kappa_a, kappa_c = 10.0, 8.0
rho_a, rho_c = 1e-5, 2e-5
theta = np.radians(45.0)
thickness, length, delta_T = 0.5e-3, 10e-3, 5.0
temperature = 300.0
metal_sheet = 1e7 * 100e-9       # conductivity times film thickness, S
contact_R = 1e-5                 # thermal resistance per face, m^2 K/W
drift_slope = 0.1e-6             # change of S_c - S_a per kelvin, V/K^2
misalignment = np.radians(2.0)


def rotation_y(angle):
    c, s = np.cos(angle), np.sin(angle)
    return np.array([[c, 0, s], [0, 1, 0], [-s, 0, c]])


def rotation_z(angle):
    c, s = np.cos(angle), np.sin(angle)
    return np.array([[c, -s, 0], [s, c, 0], [0, 0, 1]])


def tilted(across, along, angle):
    """Full 3x3 tensor in plate axes, by explicit matrix rotation."""
    R = rotation_y(angle)
    return R @ np.diag([across, across, along]) @ R.T


def plane(tensor):
    """The x-z block of a 3x3 tensor."""
    return tensor[np.ix_([0, 2], [0, 2])]


def assemble(tensor, nx, nz, hx, hz, weight=None):
    """Matrix of the integral of grad(N_i) . tensor . grad(N_j)."""
    local = np.zeros((4, 4))
    gauss = 0.5 + np.array([-1, 1]) / (2 * np.sqrt(3))
    for u in gauss:
        for v in gauss:
            B = np.array([[-(1 - v), 1 - v, v, -v],
                          [-(1 - u), -u, u, 1 - u]])
            B = B / np.array([[hx], [hz]])
            local += 0.25 * hx * hz * B.T @ tensor @ B
    corners = element_nodes(nx, nz)
    if weight is None:
        weight = np.ones(len(corners))
    rows = np.repeat(corners, 4, axis=1).ravel()
    cols = np.tile(corners, (1, 4)).ravel()
    data = (weight[:, None] * local.ravel()[None, :]).ravel()
    size = (nx + 1) * (nz + 1)
    return coo_matrix((data, (rows, cols)), shape=(size, size)).tocsr()


def element_nodes(nx, nz):
    i, j = np.meshgrid(np.arange(nx), np.arange(nz), indexing="ij")
    first = (i * (nz + 1) + j).ravel()
    return np.column_stack([first, first + nz + 1, first + nz + 2, first + 1])


def solve_fixed(K, rhs, nodes, values):
    """Solve K u = rhs with u prescribed on the given nodes."""
    u = np.zeros(K.shape[0])
    u[nodes] = values
    free = np.setdiff1d(np.arange(K.shape[0]), nodes)
    reduced = (rhs - K @ u)[free]
    u[free] = spsolve(K[free][:, free].tocsc(), reduced)
    return u


def simulate(ratio=20, nz=16, heat_axis="z", k_pair=(kappa_a, kappa_c),
             slope=0.0, sheet=0.0, R_contact=0.0):
    """Temperature and potential in a crystal of length ratio*thickness."""
    nx = ratio * nz
    h = thickness / nz
    grid = np.arange((nx + 1) * (nz + 1)).reshape(nx + 1, nz + 1)
    K = assemble(plane(tilted(*k_pair, theta)), nx, nz, h, h)
    rhs = np.zeros(grid.size)
    if heat_axis == "z":
        cold, hot = grid[:, 0], grid[:, -1]
    else:
        cold, hot = grid[0, :], grid[-1, :]
    if R_contact > 0:
        share = np.full(len(cold), h / R_contact)
        share[[0, -1]] *= 0.5
        extra = np.zeros(grid.size)
        extra[cold] += share
        extra[hot] += share
        rhs[hot] += share * delta_T
        T = spsolve((K + diags(extra)).tocsc(), rhs)
    else:
        nodes = np.concatenate([cold, hot])
        values = np.concatenate([np.zeros(len(cold)),
                                 np.full(len(hot), delta_T)])
        T = solve_fixed(K, rhs, nodes, values)
    sigma = plane(tilted(1 / rho_a, 1 / rho_c, theta))
    seebeck = plane(tilted(S_a, S_c, theta))
    drive = assemble(sigma @ seebeck, nx, nz, h, h) @ T
    if slope != 0:
        # S_c rises linearly with temperature above the cold face
        growth = plane(tilted(0.0, slope, theta))
        T_element = T[element_nodes(nx, nz)].mean(axis=1)
        drive += assemble(sigma @ growth, nx, nz, h, h, T_element) @ T
    K_el = assemble(sigma, nx, nz, h, h)
    if sheet > 0:
        left, right = grid[:-1, -1], grid[1:, -1]
        g = np.full(nx, sheet / h)
        rows = np.concatenate([left, right, left, right])
        cols = np.concatenate([left, right, right, left])
        data = np.concatenate([g, g, -g, -g])
        K_el = K_el + coo_matrix((data, (rows, cols)),
                                 shape=K_el.shape).tocsr()
    phi = solve_fixed(K_el, -drive, np.array([0]), np.array([0.0]))
    return T.reshape(grid.shape), phi.reshape(grid.shape), h


def centre_lateral_field(phi, h):
    i, j = phi.shape[0] // 2, phi.shape[1] // 2
    return -(phi[i + 1, j] - phi[i - 1, j]) / (2 * h)


def end_voltage(phi):
    j = phi.shape[1] // 2
    return phi[0, j] - phi[-1, j]


def close(value, target, tolerance=1e-6):
    return abs(value - target) <= tolerance * abs(target)


# Symmetry: average an arbitrary tensor over the crystal's rotations
M = np.random.default_rng(4).normal(size=(3, 3))
sixfold = [rotation_z(n * np.pi / 3) for n in range(6)]
twofold = np.diag([1.0, -1.0, -1.0])
group = sixfold + [R @ twofold for R in sixfold]
average_6 = sum(R @ M @ R.T for R in sixfold) / 6
average_622 = sum(R @ M @ R.T for R in group) / 12
in_plane = (M[0, 0] + M[1, 1]) / 2
assert np.allclose(average_622, np.diag([in_plane, in_plane, M[2, 2]]))
assert abs(average_6[0, 1]) > 1e-3
assert np.isclose(average_6[0, 1], -average_6[1, 0])

# Component formulas against explicit rotation, and rotation about c
difference = S_c - S_a
for angle in np.radians([-70, -45, 10, 33, 45, 80]):
    S = tilted(S_a, S_c, angle)
    s, c = np.sin(angle), np.cos(angle)
    assert np.isclose(S[0, 2], difference * s * c, atol=1e-16)
    assert np.isclose(S[2, 0], difference * s * c, atol=1e-16)
    assert np.isclose(S[0, 0], S_a * c**2 + S_c * s**2, atol=1e-16)
    assert np.isclose(S[2, 2], S_a * s**2 + S_c * c**2, atol=1e-16)
crystal = np.diag([S_a, S_a, S_c])
spun = rotation_z(theta) @ crystal @ rotation_z(theta).T
assert np.allclose(spun, crystal, atol=1e-16)
best = minimize_scalar(lambda a: -tilted(S_a, S_c, a)[0, 2] * 1e6,
                       bounds=(0, np.pi / 2), method="bounded",
                       options={"xatol": 1e-9})
assert abs(np.degrees(best.x) - 45) < 1e-3

S = tilted(S_a, S_c, theta)
S_xz = difference * np.sin(theta) * np.cos(theta)
assert close(S_xz, 30e-6)
S_off = tilted(S_a, S_c, theta + misalignment)[0, 2]
assert close(S_off, S_xz * np.cos(2 * misalignment))

# Plate with isothermal faces: field in the middle and end-to-end voltage
gradient = delta_T / thickness
ratio = round(length / thickness)
V_ideal = S_xz * delta_T * length / thickness
T, phi, h = simulate(ratio, 32)
field = centre_lateral_field(phi, h)
assert close(field, S_xz * gradient)
V_finite = end_voltage(phi)
end_extra = V_finite - V_ideal
coarse_extra = end_voltage(simulate(ratio, 16)[1]) - V_ideal
short_extra = end_voltage(simulate(ratio // 2, 32)[1]) - V_ideal / 2
assert abs(end_extra) < 0.05 * V_ideal
assert abs(coarse_extra - end_extra) < 1e-3 * V_ideal
assert abs(short_extra - end_extra) < 1e-4 * V_ideal

# Long bar heated along x, with thermally insulated sides
bar_results = []
for pair in [(kappa_a, kappa_c), (kappa_c, kappa_a)]:
    k = tilted(*pair, theta)
    side_ratio = -k[2, 0] / k[2, 2]
    predicted = S[2, 0] + S[2, 2] * side_ratio
    T_bar, phi_bar, h_bar = simulate(heat_axis="x", k_pair=pair)
    i = T_bar.shape[0] // 2
    g_x = (T_bar[i + 1, 8] - T_bar[i - 1, 8]) / (2 * h_bar)
    g_z = (T_bar[i, -1] - T_bar[i, 0]) / thickness
    E_z = -(phi_bar[i, -1] - phi_bar[i, 0]) / thickness
    assert close(g_z / g_x, side_ratio)
    assert close(E_z / g_x, predicted)
    bar_results.append((side_ratio, predicted))

# Metal film on one face
rho_xx = rho_a * np.cos(theta)**2 + rho_c * np.sin(theta)**2
shunt_factor = 1 / (1 + metal_sheet * rho_xx / thickness)
_, phi_m, h_m = simulate(sheet=metal_sheet)
assert close(centre_lateral_field(phi_m, h_m), field * shunt_factor)

# Thermal contact resistance between plate and temperature blocks
k = tilted(kappa_a, kappa_c, theta)
plate_R = thickness / k[2, 2]
contact_share = plate_R / (plate_R + 2 * contact_R)
T_r, phi_r, h_r = simulate(R_contact=contact_R)
mid = T_r.shape[0] // 2
assert close((T_r[mid, -1] - T_r[mid, 0]) / delta_T, contact_share)
assert close(centre_lateral_field(phi_r, h_r), field * contact_share)

# Temperature-dependent S: a strong slope makes the averaging law testable
strong = 2e-6
_, phi_s, h_s = simulate(slope=strong)
S_average = (difference + strong * delta_T / 2) * np.sin(2 * theta) / 2
assert close(centre_lateral_field(phi_s, h_s), S_average * gradient)
drift = drift_slope * delta_T * np.sin(2 * theta) / 2

heat_flux = k[2, 2] * gradient
zT = S[2, 2]**2 * temperature / (
    (rho_a * np.sin(theta)**2 + rho_c * np.cos(theta)**2) * k[2, 2])

print("INPUTS (round model parameters)")
print(f"S across c, S_a = {S_a*1e6:.1f} uV/K")
print(f"S along c, S_c = {S_c*1e6:.1f} uV/K")
print(f"kappa across c = {kappa_a:.1f} W/(m K)")
print(f"kappa along c = {kappa_c:.1f} W/(m K)")
print(f"resistivity across c = {rho_a*1e5:.1f} mohm cm")
print(f"resistivity along c = {rho_c*1e5:.1f} mohm cm")
print(f"tilt of c from plate normal = {np.degrees(theta):.1f} deg")
print(f"plate thickness = {thickness*1e3:.2f} mm")
print(f"plate length = {length*1e3:.1f} mm")
print(f"face-to-face temperature difference = {delta_T:.1f} K")
print(f"mean temperature = {temperature:.0f} K")
print("TENSOR")
print(f"S_c - S_a = {difference*1e6:.1f} uV/K")
print(f"S_xx = {S[0,0]*1e6:.1f} uV/K")
print(f"S_zz = {S[2,2]*1e6:.1f} uV/K")
print(f"S_xz = S_zx = {S_xz*1e6:.1f} uV/K")
print(f"numerically best tilt = {np.degrees(best.x):.2f} deg")
print("PLATE WITH ISOTHERMAL FACES")
print(f"temperature gradient = {gradient*1e-3:.1f} K/mm")
print(f"lateral field, finite elements = {field:.4f} V/m")
print(f"ideal end-to-end voltage = {V_ideal*1e3:.3f} mV")
print(f"kappa_zz = {k[2,2]:.2f} W/(m K)")
print(f"kappa_xz = {k[0,2]:.2f} W/(m K)")
print(f"heat flux through plate = {heat_flux*1e-4:.2f} W/cm2")
print("BAR WITH INSULATED SIDES")
print(f"side gradient / length gradient = {bar_results[0][0]:.4f}")
print(f"transverse coefficient = {bar_results[0][1]*1e6:.1f} uV/K")
print("same with the two kappa values exchanged:")
print(f"side gradient / length gradient = {bar_results[1][0]:.4f}")
print(f"transverse coefficient = {bar_results[1][1]*1e6:.1f} uV/K")
print("NEGLECTED EFFECTS")
print(f"tilt error considered = {np.degrees(misalignment):.1f} deg")
print(f"S_xz with tilt error = {S_off*1e6:.2f} uV/K")
print(f"metal film sheet conductance = {metal_sheet:.2f} S")
print(f"resistivity rho_xx = {rho_xx*1e5:.2f} mohm cm")
print(f"voltage loss by metal film = {(1-shunt_factor)*100:.1f} %")
print(f"thermal contact resistance per face = {contact_R:.1e} m2 K/W")
print(f"plate thermal resistance = {plate_R:.2e} m2 K/W")
print(f"plate share of block difference = {contact_share*100:.1f} %")
print(f"slope of S_c - S_a = {drift_slope*1e6:.2f} uV/K2")
print(f"change of S_xz across plate = {drift*1e6:.2f} uV/K")
print(f"mid-height voltage with end effects = {V_finite*1e3:.2f} mV")
print(f"mid-height end effect / ideal voltage = {end_extra/V_ideal*100:.1f} %")
print(f"zT along plate normal = {zT:.3f} (dimensionless)")
print("all assertions hold")
```

Running it gives:

```
INPUTS (round model parameters)
S across c, S_a = 80.0 uV/K
S along c, S_c = 140.0 uV/K
kappa across c = 10.0 W/(m K)
kappa along c = 8.0 W/(m K)
resistivity across c = 1.0 mohm cm
resistivity along c = 2.0 mohm cm
tilt of c from plate normal = 45.0 deg
plate thickness = 0.50 mm
plate length = 10.0 mm
face-to-face temperature difference = 5.0 K
mean temperature = 300 K
TENSOR
S_c - S_a = 60.0 uV/K
S_xx = 110.0 uV/K
S_zz = 110.0 uV/K
S_xz = S_zx = 30.0 uV/K
numerically best tilt = 45.00 deg
PLATE WITH ISOTHERMAL FACES
temperature gradient = 10.0 K/mm
lateral field, finite elements = 0.3000 V/m
ideal end-to-end voltage = 3.000 mV
kappa_zz = 9.00 W/(m K)
kappa_xz = -1.00 W/(m K)
heat flux through plate = 9.00 W/cm2
BAR WITH INSULATED SIDES
side gradient / length gradient = 0.1111
transverse coefficient = 42.2 uV/K
same with the two kappa values exchanged:
side gradient / length gradient = -0.1111
transverse coefficient = 17.8 uV/K
NEGLECTED EFFECTS
tilt error considered = 2.0 deg
S_xz with tilt error = 29.93 uV/K
metal film sheet conductance = 1.00 S
resistivity rho_xx = 1.50 mohm cm
voltage loss by metal film = 2.9 %
thermal contact resistance per face = 1.0e-05 m2 K/W
plate thermal resistance = 5.56e-05 m2 K/W
plate share of block difference = 73.5 %
slope of S_c - S_a = 0.10 uV/K2
change of S_xz across plate = 0.25 uV/K
mid-height voltage with end effects = 3.05 mV
mid-height end effect / ideal voltage = 1.5 %
zT along plate normal = 0.027 (dimensionless)
all assertions hold
```
